# Why an O/Si Ratio of 1.5 Does Not Prove a T Network

**Q:** I have a methylsiloxane low-k film, and its composition analysis gives 1.5 oxygen atoms per silicon. A trifunctional unit is written \(\mathrm{CH_3SiO_{3/2}}\), which has this ratio. So the film is a trifunctional network, isn't it?

**A:** The ratio is what a trifunctional network would give. Your conclusion needs the reverse: that no other network gives it. Let us first fix what is being counted. Let \(n\) be the number of oxygen atoms bonded to a given silicon. The usual letters are M for \(n=1\), D for \(n=2\), T for \(n=3\) and Q for \(n=4\). I shall say "Q unit" or "Q silicon", so that the letter is not confused with your speaker mark.

Suppose for now that the network is fully condensed: every oxygen bridges two silicons, with no silanol groups, Si–OH. Suppose also that every silicon bond not going to oxygen goes to a methyl group. How many oxygens belong to one D silicon?

**Q:** It has two oxygen neighbours, but each is shared with another silicon. So half of two, which is one.

**A:** Yes. The same sharing gives \(3/2\) for T and \(4/2=2\) for a Q unit. Now take equal numbers of D and Q silicons.

**Q:** The average is \((1+2)/2=1.5\). That is the same ratio, without a single T unit.

**A:** That is the counterexample. "Equal" refers to numbers of silicon atoms, not to masses. A D unit, \(\mathrm{(CH_3)_2SiO}\), is heavier than a Q unit, \(\mathrm{SiO_2}\), so equal masses would contain more Q silicons and have a ratio above 1.5.

**Q:** But the D units bring extra carbon. Surely a carbon measurement exposes the mixture?

**A:** Add the two formulas and divide by the number of silicons:

\[
\frac{\mathrm{(CH_3)_2SiO}+\mathrm{SiO_2}}{2}
=\frac{\mathrm{C_2H_6Si_2O_3}}{2}
=\mathrm{CH_3SiO_{1.5}} .
\]

The D silicon has two methyls and the Q silicon has none, so the average is one, as in T. Hydrogen agrees too, at three per silicon. Without hydrogen, which X-ray photoelectron spectroscopy does not detect, there are \(1+1.5+1=3.5\) counted atoms per silicon. Both films therefore contain \(1/3.5=28.57\) at% Si, \(1.5/3.5=42.86\) at% O and 28.57 at% C. More decimal places in the analysis would not separate them.

**Q:** Is that a coincidence of this one mixture?

**A:** No, it follows from valence. Let \(\bar n\) be the average of \(n\) over all \(N\) silicons. There are \(N\bar n\) Si–O bonds, and each bridging oxygen uses two of them, so there are \(N\bar n/2\) oxygens. Each silicon forms four bonds, so \(4-n\) of them hold methyl groups. Averaging gives

\[
\frac{\mathrm O}{\mathrm{Si}}=\frac{\bar n}{2},\qquad
\frac{\mathrm C}{\mathrm{Si}}=4-\bar n,\qquad
\frac{\mathrm H}{\mathrm{Si}}=3(4-\bar n).
\]

All three ratios depend on the same number, \(\bar n\). Under our assumptions, carbon and hydrogen can check the oxygen result, but they say nothing new about how \(n\) is distributed. A ratio of 1.5 says \(\bar n=3\). Your inference replaced "the average is three" by "every silicon has three".

**Q:** Then what can I say about the fraction of T units?

**A:** Let \(d\), \(t\) and \(q\) be the number fractions of D, T and Q silicons, and leave out M units for the moment. Then \(d+t+q=1\), and

\[
\bar n=2d+3t+4q=3(d+t+q)-d+q=3+q-d .
\]

Write \(R\) for O/Si. Since \(\bar n=2R\),

\[
q-d=2R-3 .
\]

At \(R=1.5\) this requires \(q=d\), and nothing more. The fraction \(t=1-2d\) may lie anywhere from 0, when \(d=q=1/2\), to 1, when \(d=q=0\).

For another ratio between 1 and 2, note that two non-negative numbers have a sum at least as large as the size of their difference:

\[
1-t=d+q\ \ge\ |q-d|=|2R-3| .
\]

Therefore

\[
0\le t\le 1-|2R-3| .
\]

The upper end is reached when the smaller of \(d\) and \(q\) is zero. The lower end is reached with \(t=0\), \(q=R-1\) and \(d=2-R\), which are both non-negative in this range. So the ratio can limit the amount of T from above, but it cannot show that any T is present.

**Q:** Are there ratios that do settle the structure?

**A:** Within the D, T and Q family, the two ends do. At \(R=1\) the average is 2, the smallest value allowed, so every silicon must be D. At \(R=2\) every silicon must be a Q silicon. An average identifies the members of a set when it sits at the edge of the allowed range. The T value sits in the middle, where members on either side can compensate.

**Q:** My measured ratio also has an error. Does that matter here?

**A:** It matters less than the ambiguity does. Take a rough relative error of 5% in O/Si, so that the ratio lies between 1.425 and 1.575. At the lower end \(\bar n=2.85\), and the largest possible T fraction is \(1-0.15=0.85\). At the upper end \(\bar n=3.15\), and the limit is again 0.85. In the middle it is 1. The smallest possible T fraction is zero throughout. Even if you knew the ratio to be exactly 1.5, the full range from 0 to 1 would remain.

**Q:** You set M units aside. Do they help me or hurt me?

**A:** They add more ways to reach the same average. With M and Q silicons alone, let their fractions be \(m\) and \(q=1-m\). Then

\[
m+4(1-m)=3\quad\Rightarrow\quad 4-3m=3\quad\Rightarrow\quad m=\tfrac13,\quad q=\tfrac23 .
\]

One M for every two Q silicons also gives O/Si = 1.5, C/Si = 1 and H/Si = 3. The upper limit on \(t\) that I derived assumed no M units and should not be used when they may be present.

**Q:** Perhaps these mixtures exist on paper but cannot be connected into one network.

**A:** They can, as far as bonding topology is concerned. For the T network, put a silicon at every vertex of a honeycomb and an oxygen on every link. For the D+Q network, put Q silicons at the vertices of a square net, and insert one D silicon into each horizontal link. A square net has one horizontal link per vertex, so the numbers of D and Q silicons are equal.

Periodic versions of both nets, with 288 silicons each, were built bond by bond and their atoms counted. Each is a single connected piece with O/Si = 1.500, C/Si = 1.000 and H/Si = 3.000. These nets show that the connections are possible. They are not models of the geometry of an amorphous film.

The word "mixture" also covers a different material: fully condensed dimethylsiloxane rings, or chains so long that their ends can be neglected, lying beside silica. Composition cannot tell that blend from a single D+Q network either.

**Q:** If the average connectivity is the same, is the difference more than a matter of names?

**A:** Some network properties depend only on the average, and others do not. First count independent closed loops. Each Si–O–Si link has two ends, so there are \(N\bar n/2\) links. Joining \(N\) silicons into one piece without loops takes \(N-1\) links, and each further link closes one independent loop. Thus

\[
\frac{\text{loops}}{N}
=\frac{N\bar n/2-(N-1)}{N}
=\frac{\bar n}{2}-1+\frac1N .
\]

For \(\bar n=3\) and \(N=288\), this is \(0.5+1/288=0.5035\), and the count in both nets gives that value. For a large connected network it tends to one half. Between networks that are each in one piece, loop counting is therefore as blind to the difference as composition is. A blend of separate rings and silica would differ, since at the same \(N\) and \(\bar n\) each extra piece means one more loop.

Now count branch sites, the silicons from which at least three siloxane links leave. In the T net every silicon is one, so there is 1 per silicon. In the D+Q net a D silicon merely continues a chain, and only the Q silicons branch, which gives 0.5 per silicon. The second network has half as many branch sites, each with four links instead of three. That is a real structural difference. This count alone does not tell you the stiffness or the dielectric constant of either film.

**Q:** So what number distinguishes the two distributions?

**A:** The simplest one is the variance, the mean square deviation of \(n\) from its average. At \(\bar n=3\), the deviations for D, T and Q silicons are \(-1\), 0 and \(+1\). Hence

\[
\mathrm{Var}(n)=d(-1)^2+t(0)^2+q(1)^2=d+q=1-t .
\]

It is 0 for all T and 1 for equal D and Q. For the M+2Q mixture, the deviations are \(-2\) and \(+1\), and the variance is \(\frac13\cdot4+\frac23\cdot1=2\). A useful measurement must respond to this spread, or better, count the different sites separately.

**Q:** The Si 2p photoelectron line moves to higher binding energy as silicon gains oxygen neighbours. I could read the line position.

**A:** Suppose each extra Si–O bond shifts the line by the same energy \(s\). Measure energy from the position of the T line, and let \(c\) be the centroid of the line shape of a single kind of site. The centroid for sites with \(n\) oxygens is \(c+s(n-3)\). Averaging over all sites gives

\[
\bar E=c+s(\bar n-3),
\]

which is again a function of \(\bar n\) alone. The two films have the same centroid.

The width does differ. Let \(v_0\) be the variance of the line shape of one kind of site, taken to be the same for all kinds. Sites with a given \(n\) contribute their own variance plus the square of their distance from the common centroid, \(s(n-\bar n)\). The average is

\[
v=v_0+s^2\,\mathrm{Var}(n).
\]

**Q:** Is the extra width large enough to see?

**A:** Take rough values: \(s=0.6\) eV, Gaussian lines with a full width at half maximum of 1.2 eV, and a spin-orbit splitting of 0.6 eV. The splitting gives every site a second line, at higher binding energy and with half the intensity of the main one.

A Gaussian of full width \(w\) has variance \(w^2/(8\ln2)\), here \(1.44/5.545=0.260\ \mathrm{eV^2}\). Two lines with weights \(2/3\) and \(1/3\), separated by 0.6 eV, add \(\frac23\cdot\frac13\cdot0.36=0.080\ \mathrm{eV^2}\). So \(v_0=0.340\ \mathrm{eV^2}\) for the T film. For D+Q we add \(s^2=0.36\ \mathrm{eV^2}\) and get \(0.700\ \mathrm{eV^2}\). Numerical integration of the complete model spectra gives the same two variances, and the same centroid for both films, 0.20 eV above the main T line.

The full width at half maximum of the whole peak rises from 1.4 eV to 2.4 eV.

**Q:** Then the D+Q film should show two peaks, one for each kind of silicon.

**A:** In this model it shows one broad maximum, with no dip. The spin-orbit partner is responsible, as we can check by leaving it out. Two equal Gaussians centred at \(\pm a\), each with standard deviation \(\sigma\), have a sum whose curvature at the midpoint is proportional to \(a^2/\sigma^2-1\). There is a dip if \(a>\sigma\). Here \(a=0.6\) eV and \(\sigma=\sqrt{0.260}=0.51\) eV, so without the partner lines there would be a dip. The weaker D line, however, lies 0.6 eV above the main D line, which is midway between the main D and main Q lines. At the line width chosen here, it fills the valley. With narrower lines, for example 1.0 eV wide, the same model does show two maxima.

A single Si 2p maximum is therefore no proof of a single kind of silicon. The width is a better clue, but to use it you must know the width that a pure T film would have in the same instrument. Uneven charging or a spread of local environments can also broaden a line.

**Q:** What if the shift per oxygen is not quite constant? Then the positions would differ after all.

**A:** They would, by a small amount. If the T line lay 0.1 eV away from the midpoint between D and Q, the centroids of the two films would differ by 0.1 eV. An insulating film charges while it emits electrons, so its energy scale must be referenced independently, and an error of that size in the reference would hide or imitate the difference. I would not base the assignment on it.

**Q:** Which measurement would you choose?

**A:** Solid-state silicon-29 nuclear magnetic resonance, because it separates the sites. Rough positions for methylsiloxanes are \(-20\) ppm for D, \(-65\) ppm for T and \(-110\) ppm for Q silicons. The average position would be of little use once more: with these rounded values it is \((-20-110)/2=-65\) ppm for equal D and Q, the same as for T, because the three positions are nearly evenly spaced. But the lines are 45 ppm apart, and I take a rough line width of 10 ppm, so their areas can be measured separately.

Put the boundaries halfway, at \(-42.5\) and \(-87.5\) ppm. The model spectrum of the T film has essentially all its area in the middle window. The D+Q film has 50% in each outer window and about 0.01% in the middle. A film with half its silicons in T units, and the rest equally divided, gives 25%, 50% and 25%. These three films have the same O/Si ratio and three different sets of areas.

**Q:** Those spectra are idealized. My film has some silanol left. Does that spoil both the ratio and the areas?

**A:** It changes the ratio first. Let \(h\) be the number of silanol groups per silicon, with \(n\) still counting all Si–O bonds. Of the \(\bar n\) bonds per silicon, \(h\) lead to unshared oxygens and \(\bar n-h\) to bridging ones. So

\[
\frac{\mathrm O}{\mathrm{Si}}=\frac{\bar n-h}{2}+h=\frac{\bar n+h}{2}.
\]

With a ratio of 1.5 and \(h=0.1\), \(\bar n=2\times1.5-0.1=2.9\), and C/Si is \(4-2.9=1.1\). A film made entirely of T units with that much silanol would instead have O/Si = \((3+0.1)/2=1.55\). Thus a film with silanol and a ratio of 1.5 cannot be all T under these assumptions.

In the NMR model I moved 10% of the sites of each kind by 10 ppm to represent silanol neighbours. The centres of the moved lines stay inside their windows, and the areas quoted above already include them. For the Gaussian lines of 10 ppm full width used in this model, the errors are at most about 0.02% of the total area. That figure depends strongly on the line shape: Gaussians 15 ppm wide give errors up to about 0.3%, and Lorentzian lines 10 ppm wide would put about 14% of the area of the T film outside its window. Real lines may have broader tails, and overlapping ones should be fitted rather than cut at a boundary.

**Q:** And if carbon forms bridges, Si–CH\(_2\)–Si, instead of ending in methyl groups?

**A:** Let there be \(b\) such bridges per silicon. Each uses two silicon bonds, so \(4-\bar n-2b\) bonds remain for methyl. Counting carbon, and then hydrogen, gives

\[
\frac{\mathrm C}{\mathrm{Si}}=(4-\bar n-2b)+b=4-\bar n-b,
\]

\[
\frac{\mathrm H}{\mathrm{Si}}=3(4-\bar n-2b)+2b+h=12-3\bar n-4b+h .
\]

The oxygen formula is unchanged. These relations also held when silanol pairs and CH\(_2\) bridges were placed at random in the explicit nets. Carbon now says something about the defects, but not much: adding twice the oxygen ratio to the carbon ratio gives \(4+h-b\), so only the difference \(h-b\) can be found. Hydrogen adds nothing further, because the three formulas always satisfy \(\mathrm{H/Si}=4\,\mathrm{C/Si}+2\,\mathrm{O/Si}-4\). With \(\bar n=2.9\) and \(h=b=0.1\), for example, the ratios are again 1.5, 1 and 3, as in the perfect T network. And every formula still contains averages only. None contains the spread of \(n\).

**Q:** Is there enough material in a thin film for NMR?

**A:** Consider a film 500 nm thick on a 300 mm wafer, with a rough density of \(1.3\ \mathrm{g/cm^3}\). Its volume is

\[
\pi(15\ \mathrm{cm})^2(5\times10^{-5}\ \mathrm{cm})=0.0353\ \mathrm{cm^3},
\]

and its mass is about 46 mg if all of it is scraped off. That is a workable amount for a small sample rotor, though silicon-29 is only about one silicon in twenty, so the measurement is slow. A film of 100 nm gives one fifth of the mass, and several wafers may be needed.

The areas count silicons only if the spectrum is quantitative. The nuclei must have time to recover between pulses. Methods that transfer polarization from hydrogen favour silicons near hydrogen, and can therefore under-count Q silicons, which carry no methyl groups.

**Q:** How close is all this to the films actually used?

**A:** Spin-on methylsilsesquioxane is the case nearest to the ideal T network, though it can keep some silanol after curing. Organosilicate films deposited from a plasma are further away: they can contain D, T and Q silicons together, as well as Si–H bonds and carbon bridges. For them one cannot assume that every non-oxygen bond ends in methyl. This upsets the carbon formula directly, while the oxygen formula still holds if the silanol is counted and every other oxygen bridges two silicons. With 0.1 silanol per silicon, the inferred \(\bar n\) moves by 0.1. The density, line widths and shifts I used are rough values for this class of material, and the spectra are models, not measurements.

**Q:** Then is the O/Si ratio of any use to me?

**A:** Yes, when it is joined to other knowledge. Suppose the film was made only from a methyltrialkoxysilane, no Si–C bond was broken or formed, no alkoxy groups remain, the film holds no adsorbed water, and silicons did not exchange substituents. Then every silicon is T because of its history, and \(R=(3+h)/2\), so \(h=2R-3\) gives the remaining silanol. The ratio must be precise for this: an error of 5% in \(R=1.5\), which is 0.075, becomes an error of 0.15 in \(h\), more than the 0.1 silanol per silicon of our example. In that argument the T network is an input, and the ratio tests how completely it has condensed. If the history is unknown, as for your film, report that the composition is consistent with \(\bar n=3\), and obtain the D, T and Q fractions from a measurement that resolves them. The numerical output below lists the values for the networks and spectra compared here.

## Computed results

```
T: Si atoms counted = 288
T: O/Si, C/Si, H/Si = 1.500, 1.000, 3.000
T: mean n, variance n = 3.000, 0.000
T: loops per Si = 0.5035
T: branch sites per Si = 1.000
D+Q: Si atoms counted = 288
D+Q: O/Si, C/Si, H/Si = 1.500, 1.000, 3.000
D+Q: mean n, variance n = 3.000, 1.000
D+Q: loops per Si = 0.5035
D+Q: branch sites per Si = 0.500
M+2Q: Si atoms counted = 216
M+2Q: O/Si, C/Si, H/Si = 1.500, 1.000, 3.000
M+2Q: mean n, variance n = 3.000, 2.000
M+2Q: loops per Si = 0.5046
M+2Q: branch sites per Si = 0.667
T: Si, O, C without H = 28.57, 42.86, 28.57 at%
D+Q: Si, O, C without H = 28.57, 42.86, 28.57 at%
Relative O/Si error, rough = 5.0 %
O/Si 1.425: mean n 2.850, T fraction 0.000 to 0.850
O/Si 1.500: mean n 3.000, T fraction 0.000 to 1.000
O/Si 1.575: mean n 3.150, T fraction 0.000 to 0.850
Silanol example = 0.10 OH per Si
At O/Si 1.50 with silanol: mean n = 2.900
At O/Si 1.50 with silanol: C/Si = 1.100
Si 2p shift per Si-O bond, rough = 0.60 eV
Si 2p single-line FWHM, rough = 1.20 eV
Si 2p spin-orbit splitting, rough = 0.60 eV
Si 2p centroid T, D+Q = 0.200, 0.200 eV from main T line
Si 2p variance T, D+Q = 0.3397, 0.6997 eV^2
Si 2p total FWHM T, D+Q = 1.398, 2.395 eV
Si 2p T: maxima = 1, dip = 0.000 %
Si 2p D+Q: maxima = 1, dip = 0.000 %
T shift nonlinearity, rough = 0.10 eV
Resulting T centroid change = 0.100 eV
NMR D, T, Q positions, rough = -20, -65, -110 ppm
NMR line FWHM, rough = 10.0 ppm
NMR centroid T, D+Q without silanol = -65.00, -65.00 ppm
NMR window edges = -42.5, -87.5 ppm
NMR silanol-shifted sites = 10.0 %, shift 10.0 ppm
NMR T: D, T, Q areas = 0.02, 99.98, 0.00 %
NMR half T: D, T, Q areas = 25.01, 50.00, 25.00 %
NMR D+Q: D, T, Q areas = 50.00, 0.01, 49.99 %
Wafer diameter = 300 mm; film thickness = 500 nm
Film density, rough = 1.30 g/cm3
Film volume = 0.0353 cm3; film mass = 45.9 mg
```
